# Perfect transmission at an upward potential step with a lighter mass beyond: test program

```python
# Result under test: for an upward potential step V0 with a lighter mass beyond
# it (m2 < m1), BenDaniel-Duke matching gives perfect transmission at normal
# incidence at the single energy E* = m1*V0/(m1-m2).
# m1, m2: masses left and right in units of the free-electron mass m0.
# Energies are in eV from the left band edge, lengths in nm.
# R, T: reflected and transmitted fractions of the incident current.
# The lattice calculation starts from the Hermitian Hamiltonian
# -(hbar^2/2) d/dx (1/m) d/dx + V and inserts no matching condition.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # hbar^2/2m0, eV nm^2
m1, m2, V0 = 0.080, 0.045, 0.15
gap1, gap2 = 1.35, 0.75
temperature = 300.0
kT = const.k * temperature / const.e


def transmission(energy):
    v1 = np.sqrt(energy / m1)
    v2 = np.sqrt((energy - V0) / m2)
    return 4 * v1 * v2 / (v1 + v2)**2


def abrupt(x):
    return (x > 0).astype(float)


def graded(x, width=1.0):
    return np.clip(x / width + 0.5, 0.0, 1.0)


def lattice(energy, left=m1, right=m2, v_shape=abrupt, m_shape=abrupt,
            transverse=0.0, a=0.01, half_width=1.0):
    """Return R and T from the discretised Hamiltonian."""
    n = int(round(half_width / a))
    bonds = (np.arange(-n, n) + 0.5) * a
    mass = left + (right - left) * m_shape(bonds)
    hop = KIN / (mass * a**2)
    v_bond = V0 * v_shape(bonds) + transverse * left / mass
    v_site = 0.5 * (v_bond[:-1] + v_bond[1:])
    th1 = 2 * np.arcsin(np.sqrt((energy - v_bond[0]) / (4 * hop[0])))
    th2 = 2 * np.arcsin(np.sqrt((energy - v_bond[-1]) / (4 * hop[-1])))
    psi_next, psi = np.exp(1j * th2), 1.0 + 0j
    for j in range(len(v_site) - 1, -1, -1):
        change = (energy - v_site[j]) * psi + hop[j + 1] * (psi_next - psi)
        psi_next, psi = psi, psi - change / hop[j]
    incoming = (psi_next - psi * np.exp(-1j * th1)) / (2j * np.sin(th1))
    reflected = psi - incoming
    R = abs(reflected / incoming)**2
    T = hop[-1] * np.sin(th2) / (hop[0] * np.sin(th1) * abs(incoming)**2)
    return R, T


def lattice_peak(low, high, transverse=0.0):
    found = minimize_scalar(lambda e: lattice(e, transverse=transverse)[0],
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-8})
    return found.x


# Transmission formula and current conservation
E_star = m1 * V0 / (m1 - m2)
energies = [0.16, 0.20, 0.25, E_star, 0.60, 1.00]
for energy in energies:
    R, T = lattice(energy)
    assert abs(R + T - 1) < 1e-8
    assert abs(T - transmission(energy)) < 1e-4

# Peak position, found without the closed formula
E_lattice = lattice_peak(0.20, 0.90)
assert abs(E_lattice - E_star) < 1e-4
assert lattice(E_star)[0] < 1e-8

# With the heavier mass beyond the step reflection never vanishes
s_rev = np.sqrt(m2 / m1)
R_floor = ((1 - s_rev) / (1 + s_rev))**2
for energy in np.linspace(0.16, 2.0, 40):
    assert lattice(energy, left=m2, right=m1)[0] > R_floor

# High-energy limit and the window in which T is at least 0.99
s = np.sqrt(m1 / m2)
T_limit = 4 * s / (1 + s)**2
assert abs(transmission(1e6) - T_limit) < 1e-6
root_R = np.sqrt(0.01)
q_low = (1 - root_R) / (1 + root_R)
window = [V0 / (1 - q**2 * m2 / m1) for q in (q_low, 1 / q_low)]
for edge in window:
    assert abs(lattice(edge)[1] - 0.99) < 1e-4

# Transverse motion at conserved transverse momentum
E_oblique = E_star + kT * (m1 + m2) / m2
assert abs(lattice_peak(0.25, 0.90, transverse=kT) - E_oblique) < 2e-4

# Graded interface: mass and potential together, then potential alone
R_together = lattice(E_star, v_shape=graded, m_shape=graded)[0]
R_separate = lattice(E_star, v_shape=graded)[0]
assert R_together < 1e-8
assert R_separate > 100 * R_together


# Two-band model: the conserved current component comes from eigenvectors
def two_band_slope(energy, edge, gap, mass):
    P = np.sqrt(gap * KIN / mass)

    def matrix(k):
        return np.array([[edge, P * k], [P * k, edge - gap]])
    k = brentq(lambda q: np.linalg.eigvalsh(matrix(q))[1] - energy, 0, 5,
               xtol=1e-13)
    vector = np.linalg.eigh(matrix(k))[1][:, 1]
    return P * abs(vector[1] / vector[0])


def two_band_peak(right_gap):
    return brentq(lambda e: two_band_slope(e, 0.0, gap1, m1)
                  - two_band_slope(e, V0, right_gap, m2), V0 + 0.01, 1.0)


E_two_band = two_band_peak(gap2)
left_side = m2 * E_two_band * (1 + (E_two_band - V0) / gap2)
right_side = m1 * (E_two_band - V0) * (1 + E_two_band / gap1)
assert abs(left_side - right_side) < 1e-8
assert abs(two_band_peak(gap1 * m2 / m1) - E_star) < 1e-7

# Matching the bare derivative instead breaks current conservation
k1 = np.sqrt(m1 * E_star / KIN)
k2 = np.sqrt(m2 * (E_star - V0) / KIN)
r_bare = (k1 - k2) / (k1 + k2)
R_bare = r_bare**2
T_bare = (k2 / m2) / (k1 / m1) * (1 + r_bare)**2
assert abs(R_bare + T_bare - 1) > 0.1

# Sizes of neglected effects
v1 = const.hbar * k1 * 1e9 / (m1 * const.m_e)
v2 = const.hbar * k2 * 1e9 / (m2 * const.m_e)
assert abs(v1 / v2 - 1) < 1e-10
T_thermal = quad(lambda u: transmission(V0 + kT * u) * np.exp(-u), 0, 40)[0]
field = 50.0       # kV/cm
field_drop = field * 1e3 * 1e-7 / k1  # eV over the length 1/k1
L_left, L_right = 0.60, 0.25   # rough Gamma-L separations, eV
scatter_time = 0.1             # rough, ps
path = v1 * scatter_time * 1e-12 * 1e9
m2_alt = 0.050
E_alt = m1 * V0 / (m1 - m2_alt)

print(f"InP mass m1 (rough input): {m1:.3f} m0")
print(f"GaAsSb mass m2 (rough input): {m2:.3f} m0")
print(f"Step height V0 (rough input): {V0:.3f} eV")
print(f"Gaps InP, GaAsSb (rough inputs): {gap1:.2f}, {gap2:.2f} eV")
print(f"Perfect-transmission energy E*: {E_star:.4f} eV")
print(f"Kinetic energy beyond step E*-V0: {E_star - V0:.4f} eV")
print(f"Peak from lattice Hamiltonian: {E_lattice:.4f} eV")
print(f"Wave number k1 at E*: {k1:.4f} 1/nm")
print(f"Wave number k2 at E*: {k2:.4f} 1/nm")
print(f"Velocity left at E*: {v1 * 100:.3e} cm/s")
print(f"Velocity right at E*: {v2 * 100:.3e} cm/s")
for energy in energies:
    print(f"T at E = {energy:.4f} eV: {transmission(energy):.4f}"
          f" (lattice {lattice(energy)[1]:.4f})")
print(f"High-energy limit of T: {T_limit:.4f}")
print(f"T >= 0.99 from {window[0]:.3f} to {window[1]:.3f} eV")
print(f"Reversed masses, lower bound on R: {R_floor:.4f}")
print(f"Bare-derivative matching at E*, R: {R_bare:.4f}")
print(f"Bare-derivative matching at E*, T: {T_bare:.4f}")
print(f"Bare-derivative matching at E*, R+T: {R_bare + T_bare:.4f}")
print(f"Two-band peak energy: {E_two_band:.4f} eV")
print(f"Two-band shift of peak: {(E_two_band - E_star) * 1e3:.2f} meV")
print(f"Temperature: {temperature:.0f} K; kT: {kT * 1e3:.2f} meV")
print(f"Peak with transverse energy kT: {E_oblique:.4f} eV")
print(f"Shift by transverse energy kT: {(E_oblique-E_star)*1e3:.1f} meV")
print(f"R at E*, V and m graded over 1 nm: {R_together:.1e}")
print(f"R at E*, only V graded over 1 nm: {R_separate:.1e}")
print(f"Field: {field:.0f} kV/cm; drop over 1/k1: {field_drop*1e3:.2f} meV")
print(f"InP Gamma-L separation (rough input): {L_left:.2f} eV")
print(f"GaAsSb Gamma-L separation (rough input): {L_right:.2f} eV")
print(f"Margin below L in InP at E*: {L_left - E_star:.3f} eV")
print(f"Margin below L in GaAsSb at E*: {L_right - E_star + V0:.3f} eV")
print(f"Scattering time (rough input): {scatter_time:.1f} ps")
print(f"Path in that time at E*: {path:.0f} nm")
print(f"E* if m2 is {m2_alt:.3f} m0: {E_alt:.4f} eV")
print(f"Thermal flux average of T, normal incidence: {T_thermal:.3f}")
print(f"Boltzmann factor exp(-(E*-V0)/kT): {np.exp(-(E_star-V0)/kT):.1e}")
print("verified")
```

It prints:

```
InP mass m1 (rough input): 0.080 m0
GaAsSb mass m2 (rough input): 0.045 m0
Step height V0 (rough input): 0.150 eV
Gaps InP, GaAsSb (rough inputs): 1.35, 0.75 eV
Perfect-transmission energy E*: 0.3429 eV
Kinetic energy beyond step E*-V0: 0.1929 eV
Peak from lattice Hamiltonian: 0.3429 eV
Wave number k1 at E*: 0.8485 1/nm
Wave number k2 at E*: 0.4773 1/nm
Velocity left at E*: 1.228e+08 cm/s
Velocity right at E*: 1.228e+08 cm/s
T at E = 0.1600 eV: 0.7500 (lattice 0.7500)
T at E = 0.2000 eV: 0.9600 (lattice 0.9600)
T at E = 0.2500 eV: 0.9928 (lattice 0.9928)
T at E = 0.3429 eV: 1.0000 (lattice 1.0000)
T at E = 0.6000 eV: 0.9948 (lattice 0.9948)
T at E = 1.0000 eV: 0.9894 (lattice 0.9894)
High-energy limit of T: 0.9796
T >= 0.99 from 0.241 to 0.939 eV
Reversed masses, lower bound on R: 0.0204
Bare-derivative matching at E*, R: 0.0784
Bare-derivative matching at E*, T: 1.6384
Bare-derivative matching at E*, R+T: 1.7168
Two-band peak energy: 0.3443 eV
Two-band shift of peak: 1.42 meV
Temperature: 300 K; kT: 25.85 meV
Peak with transverse energy kT: 0.4147 eV
Shift by transverse energy kT: 71.8 meV
R at E*, V and m graded over 1 nm: 8.2e-12
R at E*, only V graded over 1 nm: 1.0e-04
Field: 50 kV/cm; drop over 1/k1: 5.89 meV
InP Gamma-L separation (rough input): 0.60 eV
GaAsSb Gamma-L separation (rough input): 0.25 eV
Margin below L in InP at E*: 0.257 eV
Margin below L in GaAsSb at E*: 0.057 eV
Scattering time (rough input): 0.1 ps
Path in that time at E*: 123 nm
E* if m2 is 0.050 m0: 0.4000 eV
Thermal flux average of T, normal incidence: 0.788
Boltzmann factor exp(-(E*-V0)/kT): 5.8e-04
verified
```
